# Marker defects and the monopole image error in charge-transition levels

A point defect in SiO2 is often modelled in a periodic supercell. When the defect is charged, its periodic images and the neutralising background shift its computed levels. This problem asks how large the shift is, and what survives when the level is measured from that of a second defect, the marker.

The charge state $q$ is in units of $e$. Formulas are in Hartree atomic units; for numbers, $e^2/4\pi\epsilon_0=1.440$ eV nm. The cell is cubic with edge $L$ and volume $V=L^3$, unless stated otherwise. The host is homogeneous and responds linearly with relative permittivity $\varepsilon$. The defect charge is localised well inside the cell. A uniform background neutralises the cell, and the mean electrostatic potential is set to zero.

## (a) The level and its reference

**Define the level at which charge states $q$ and $q'$ are equally stable. Which reference energies drop out when two defects are compared?**

**Solution.** Let $E(q)$ be the total energy of the cell with the defect, $E_h$ that of the perfect host, $n_i$ the number of atoms of species $i$ added, and $\mu_i$ their chemical potentials. A defect of charge $q$ has given $q$ electrons to a reservoir at energy $E_b+\mu$, where $E_b$ is a host band edge. Its formation energy is

$$F(q)=E(q)-E_h-\sum_i n_i\mu_i+q(E_b+\mu).$$

The level $D(q/q')$ is the value of $\mu$ at which $F(q)=F(q')$. The host and atomic terms are the same on both sides, so

$$E(q)-E(q')+(q-q')(E_b+D)=0,$$

$$D(q/q')=-\frac{E(q)-E(q')}{q-q'}-E_b .$$

In the difference $D_X-D_M$ between a defect X and a marker M, $E_b$ drops out too, provided that both cells place the band edge at the same energy. Part (f) returns to this condition.

## (b) The potential made by the images

**Find the potential that the images and background of a unit point charge produce near that charge.**

**Solution.** Let $w(\mathbf r)$ be the periodic potential of the charge minus its isolated potential $1/(\varepsilon r)$. Near the charge the point source has been subtracted, and what remains is the background of density $-1/V$. Poisson's equation gives

$$\nabla^2 w=\frac{4\pi}{\varepsilon V}.$$

Since $\nabla^2r^2=6$, a particular solution is $2\pi r^2/(3\varepsilon V)$. To it we may add solutions of Laplace's equation that share the symmetry of the cubic lattice. Inversion removes odd angular momenta, and cubic symmetry removes $l=2$. This leaves a constant and terms from $l=4$ on, the first of order $r^4/L^5$:

$$w(\mathbf r)=\frac1\varepsilon\left[-\frac{\alpha}{L}+\frac{2\pi r^2}{3V}\right]+O(r^4/L^5).$$

The constant defines the Madelung number $\alpha$. To compute it, split each point charge into a Gaussian charge with potential $\operatorname{erf}(\eta r)/r$ and a remainder with the short-ranged potential $\operatorname{erfc}(\eta r)/r$. The Gaussians are summed over reciprocal vectors $\mathbf G$, the remainders over lattice vectors $\mathbf R$:

$$-\frac{\alpha}{L}=\sum_{\mathbf R\ne0}\frac{\operatorname{erfc}(\eta R)}{R}+\frac{4\pi}{V}\sum_{\mathbf G\neq0}\frac{e^{-G^2/4\eta^2}}{G^2}-\frac{\pi}{V\eta^2}-\frac{2\eta}{\sqrt\pi}.$$

The third term removes the mean of the short-ranged part, because $\int d^3r\,\operatorname{erfc}(\eta r)/r=\pi/\eta^2$. The last removes the charge's own Gaussian potential at $r=0$. The result does not depend on $\eta$, and the sums give $\alpha=2.8373$.

For another cell shape the constant has another value, but it still scales as $1/L$ when the cell is enlarged at fixed shape. The fcc and bcc lattices keep cubic symmetry, so their quadratic term is still $2\pi r^2/(3\varepsilon V)$. With lower symmetry, as in a $1\times1\times2$ cell, it generally depends on direction. In a strongly elongated cell the constant can even change sign: it is negative for $1\times1\times3$ and positive for $1\times1\times4$, where the signs read off in part (d) are reversed.

## (c) The energy error of one charge state

**Find the finite-cell error of $E(q)$ for an extended charge density $\rho$, through order $L^{-3}$. Does the relaxation of $\rho$ alter it?**

**Solution.** Here $\rho$ is the defect's charge density before screening by the host. By superposition, the spurious energy is

$$\delta E=\frac12\iint\rho(\mathbf r)\rho(\mathbf r')\,w(\mathbf r-\mathbf r')\,d^3r\,d^3r'.$$

Define $q=\int\rho$, $\mathbf p=\int\rho\,\mathbf r$ and $Q=\int\rho\,r^2$. Expanding $|\mathbf r-\mathbf r'|^2=r^2+r'^2-2\mathbf r\cdot\mathbf r'$ gives

$$\iint\rho\rho'|\mathbf r-\mathbf r'|^2=qQ+Qq-2p^2=2(qQ-p^2).$$

With the factor $\tfrac12$ in front,

$$\delta E(q)=-\frac{\alpha q^2}{2\varepsilon L}+\frac{2\pi}{3\varepsilon V}\left(qQ_q-p_q^2\right)+O(L^{-5}).$$

For a charged state the origin can be chosen so that $\mathbf p=0$. A neutral state may keep a dipole that no choice of origin removes. The defects computed below are spherical, so $\mathbf p=0$ in every charge state.

The density adjusts to the image potential. Let $\xi$ measure a change of shape at fixed $q$. Near the isolated minimum the energy is $E_0+\tfrac12K\xi^2+\delta E_0+f\xi$, with $K$ a stiffness and $-f$ the force exerted by the images. Its minimum is at $\xi=-f/K$, which lowers the energy by $f^2/2K$. The constant part of $w$ exerts no force at fixed total charge, so $f$ is of order $L^{-3}$ and relaxation contributes at order $L^{-6}$. The formula may therefore be evaluated with the isolated density.

## (d) The error of a level, and the marker

**Find the leading error of $D(q/q')$. When does it cancel between X and M?**

**Solution.** Insert the monopole term into the level:

$$\delta D=-\frac{\delta E(q)-\delta E(q')}{q-q'}=\frac{\alpha}{2\varepsilon L}\,\frac{q^2-q'^2}{q-q'}.$$

Since $q^2-q'^2=(q-q')(q+q')$,

$$\boxed{\delta D_{\rm mono}(q/q')=\frac{\alpha\,(q+q')}{2\varepsilon L}}$$

The sign has a simple reading. The images and background lower the energy of the charged state, so a $(+/0)$ level comes out too high, because the positive state stays stable up to a higher Fermi level. A $(0/-)$ level comes out too low.

Nothing in this expression describes the defect except $q+q'$. For two defects in cells of the same shape and size, with the same screening,

$$\delta(D_X-D_M)_{\rm mono}=\frac{\alpha}{2\varepsilon L}\left[(q+q')_X-(q+q')_M\right].$$

This vanishes when the charge pairs are the same, which is the required result. Equal pairs are sufficient; the necessary condition is that the sums be equal. The value of $\varepsilon$ need not be known, only shared.

If the marker's true level is known independently, the defect's level follows as

$$D_X\approx D_M^{\rm known}+\left(D_X-D_M\right)^{\rm cell}.$$

## (e) What remains, and how large it is

**Find the remaining error at order $L^{-3}$. Evaluate it for two model defects with the pair $(+/0)$ in an oxide-like host.**

**Solution.** For $\mathbf p=0$, the second term of $\delta E$ gives each level the error

$$\delta D_3=-\frac{2\pi}{3\varepsilon V}\,\frac{qQ_q-q'Q_{q'}}{q-q'} .$$

It depends on the spatial extent of the charge, so it differs between defects. For $(+/0)$ we have $q=1$ and $q'=0$, and the remainder is

$$\delta(D_X-D_M)=-\frac{2\pi}{3\varepsilon V}\left(Q_+^X-Q_+^M\right).$$

Each model defect has a Gaussian ionic core of charge $2e$ and width 0.05 nm, a short-range attractive well $-U e^{-r^2/b^2}$, and one orbital. The orbital holds one electron in the $+$ state and two in the neutral state. The electrons have the free-electron mass, and all Coulomb interactions are divided by $\varepsilon=3.9$. The orbital is found self-consistently in the Hartree approximation; exchange, correlation and atomic structure are left out. The Hartree energy used here includes each electron's repulsion of itself, which raises the isolated $(+/0)$ levels by about 1.0 eV for X and 1.3 eV for M. The levels therefore belong to this model only; the object of study is their change with cell size. The total change is hardly affected: without the self-repulsion, but with each electron still interacting with its periodic images, the error of X at 1.5 nm would be 352.7 meV instead of the 353.5 meV found below. The small X − M remainder is affected more strongly in proportion, and would be 1.9 meV instead of 2.3 meV. Defect X has $U=8$ eV and $b=0.30$ nm; marker M has $U=14$ eV and $b=0.16$ nm. Levels are measured from the conduction edge.

For $L=1.5$ nm the monopole formula gives

$$\delta D_{\rm mono}=\frac{2.8373\times1.440}{2\times3.9\times1.5}\ \text{eV}=0.349\ \text{eV}.$$

The isolated defects have $Q_+^X=-0.01894$ and $Q_+^M=-0.00873$ $e\,$nm². The moments are negative because the electron's mean square radius exceeds twice that of the core, whose charge is $2e$. Hence

$$\delta(D_X-D_M)=\frac{2\pi\times1.440\times0.01021}{3\times3.9\times3.375}\ \text{eV}=2.3\ \text{meV}.$$

Separate self-consistent solutions in infinite space and in periodic cells give these errors, in meV:

| $L$ (nm) | monopole formula | X | M | X − M |
|---|---|---|---|---|
| 1.5 | 349.2 | 353.5 | 351.2 | 2.32 |
| 1.8 | 291.0 | 293.5 | 292.2 | 1.36 |
| 2.4 | 218.2 | 219.3 | 218.7 | 0.57 |

Between 1.8 and 2.4 nm the error of M varies as $L^{-1.006}$ and the remainder as $L^{-3.001}$, as derived. Over all the levels and cells computed, the two-term formula misses the self-consistent error by at most 0.018 meV. A larger basis moves the isolated levels by at most 0.019 meV. Together with a higher reciprocal cutoff in the periodic cell, it changes the X − M error at 1.5 nm by about 0.001 meV.

To use the marker, let its isolated level, $-6.1581$ eV, stand in for a known value. The 1.5 nm cell gives $-5.2349$ eV for X and $-5.8069$ eV for M, so

$$D_X\approx-6.1581+(-5.2349+5.8069)=-5.5861\ \text{eV}.$$

The isolated model value is $-5.5884$ eV. Relative to it, the error has fallen from 354 meV to 2.3 meV.

## (f) Breaking the conditions one at a time

**What happens if the marker has another charge pair, another cell, another kind of screening, or another potential reference?**

**Solution.** *Charge pair.* A third model defect, W, has core charge $1e$, $U=20$ eV and $b=0.20$ nm. Its $(0/-)$ level has $q+q'=-1$, and in the 1.5 nm cell its error is $-341$ meV. Used as a marker for X$(+/0)$ it leaves $354+341=695$ meV, about twice the uncorrected error. Its $(+/-)$ level has $q+q'=0$, hence no monopole error, and the computed error is 3.5 meV. At this level the neutral state of W is more stable than either charged state, so it is a formal crossing and not a transition that would occur in equilibrium.

*Cell.* With X at 1.5 nm and M at 2.1 nm, the monopole terms leave $349.2-249.4=99.8$ meV. The self-consistent remainder is 103.4 meV; the difference comes from the $L^{-3}$ terms.

*Screening.* If the nuclei relax in both charge states, the static permittivity applies. Suppose instead that the marker's $(+/0)$ level is a vertical ionisation from the neutral state. Then only the electrons screen the new charge. With an electronic permittivity of 2.2, the magnitude of the mismatch is

$$\frac{\alpha}{2L}\left(\frac1{2.2}-\frac1{3.9}\right)=0.270\ \text{eV}\quad(L=1.5\ \text{nm}).$$

*Potential reference.* The calculations above keep the true zero of the short-range well. Suppose that the mean of the well potential is set to zero in each cell instead. The well's mean is $-U\pi^{3/2}b^3/V$, so every electron energy rises by

$$\Delta=\frac{U\pi^{3/2}b^3}{V}.$$

The level is the energy of adding one electron, so it rises by $\Delta$ as well: 0.356 eV for X and 0.095 eV for M at 1.5 nm. The difference $D_X-D_M$ would then be wrong by 0.262 eV. The cure is to subtract the Coulomb potential of the defect charge, its images and the background, and to align what remains far from each defect with the potential of the perfect host. The sampling point matters in a small cell: with X at the centre of the 1.5 nm cell, the corner shows the full shift of 0.356 eV, but the centre of a face only 0.325 eV. The marker does not do this by itself, since $\Delta$ depends on the defect.

## (g) A cell containing a Si/SiO2 interface

**How does the cancellation condition change when the host is layered? Estimate the effect of placing defect and marker at different depths.**

**Solution.** In a linear but layered host, a localised charge $q$ of fixed shape at depth $z$ still has an electrostatic energy proportional to $q^2$. Write the cell's error as $\delta E=\tfrac12q^2g(z)$, where $g(z)$ is the potential at a unit charge in the cell minus that in the wanted limit. Repeating the algebra of part (d),

$$\delta D=-\tfrac12(q+q')\,g(z).$$

Equal charge pairs now cancel if $g(z_X)=g(z_M)$. Equivalent depths ensure this; merely sharing the cell does not.

The wanted limit here is a single interface between thick layers. It contains a physical image energy that must be kept. Let the charge sit in medium 1 at distance $d$ from medium 2. In medium 1 use the charge $q$ and a mirror charge $q_1$; in medium 2 use a charge $q_2$ at the position of $q$. Continuity of the potential and of the normal displacement requires

$$\frac{q+q_1}{\varepsilon_1}=\frac{q_2}{\varepsilon_2},\qquad q-q_1=q_2 .$$

Eliminating $q_2$ gives $q_1=q(\varepsilon_1-\varepsilon_2)/(\varepsilon_1+\varepsilon_2)$. The mirror potential at the charge is $q_1/(2\varepsilon_1d)$, and the energy is half of charge times potential:

$$E_{\rm image}=\frac{q^2}{4\varepsilon_1d}\,\frac{\varepsilon_1-\varepsilon_2}{\varepsilon_1+\varepsilon_2}.$$

Take a cell of 1.5 × 1.5 × 3.0 nm, half oxide ($\varepsilon=3.9$) and half silicon ($\varepsilon=11.7$), with a Gaussian test charge of standard deviation 0.079 nm. Solving Poisson's equation and subtracting the wanted limit gives these $(+/0)$ level errors:

- oxide, 0.40 nm from silicon: 158 meV;
- centre of the oxide: 181 meV;
- centre of the silicon: 72 meV.

A marker at the oxide centre therefore leaves $158-181=-23$ meV for a defect near the interface. For a defect at the oxide centre, a marker at the silicon centre leaves 109 meV. These values belong to this cell, these permittivities and this charge width; a point charge would raise the two oxide values by about 2 meV. They also assume that the charge stays on the defect. In a real Si/SiO2 cell the silicon valence edge lies roughly 4 eV below the oxide conduction edge. A positive defect whose $(+/0)$ level is deeper than that, as for X and M, would take an electron from the silicon in the ground state, and the cell would no longer describe the intended charge state.

**Beside a real oxide.** The static permittivity 3.9 and a rough electronic value near 2.2 are typical of SiO2, and a 1.5 nm cube of it holds roughly 200 atoms. The wells are not taken from real defects, and a uniform static permittivity does not hold at distances below a bond length, so the model's levels and its 2.3 meV remainder are not predictions for real traps. The gap of SiO2 is roughly 9 eV, so the model's W$(+/-)$ level, 9.6 eV below the conduction edge, would lie outside it; that level serves to test the charge algebra. Real traps can also relax their surroundings strongly, and in amorphous oxide no two sites are quite equivalent. For the numbers used here, mismatched screening (0.27 eV) and poor alignment (0.26 eV) would each outweigh the 2.3 meV remainder a hundredfold. Elastic interaction between images and errors of the electronic-structure method are outside this estimate. At 300 K, the two spin states of the singly occupied orbital in the $+$ state raise the $(+/0)$ levels of X and M by $kT\ln2=18$ meV. For a defect whose neutral state is the singly occupied one, the level falls by the same amount. The shift cancels if defect and marker have the same spin degeneracies.

For $L=2.1$ nm, used in part (f), the monopole formula gives 249.4 meV, and the errors are 251.0 meV for X, 250.2 meV for M and 0.85 meV for X − M.

## Numbers as computed

```
Madelung constant, cubic cell: 2.837297
permittivity: oxide 3.9, silicon 11.7, oxide electronic only 2.2
core Gaussian width: 0.05 nm
defect X: core charge 2 e, well 8.0 eV, width 0.3 nm
defect M: core charge 2 e, well 14.0 eV, width 0.16 nm
defect W: core charge 1 e, well 20.0 eV, width 0.2 nm
levels from the conduction edge, isolated (eV):
  X(+/0): -5.5884
  M(+/0): -6.1581
  W(0/-): -8.2182
  W(+/-): -9.5948
second charge moments Q for q=+1 (e nm^2):
  X: -0.01894
  M: -0.00873
levels in the 1.5 nm cell (eV):
  X(+/0): -5.2349
  M(+/0): -5.8069
  W(0/-): -8.5595
  W(+/-): -9.5913
L (nm) | monopole formula | error X | error M | X-M (meV)
  1.5 | 349.20 | 353.52 | 351.20 | 2.323
  1.8 | 291.00 | 293.51 | 292.16 | 1.355
  2.1 | 249.43 | 251.01 | 250.16 | 0.853
  2.4 | 218.25 | 219.31 | 218.74 | 0.571
inverse-volume formula for X-M, 1.5 nm: 2.339 meV
largest miss of the two-term formula: 0.018 meV
fitted power of L: M error -1.006, X-M -3.001
marker-calibrated X level, 1.5 nm cell: -5.5861 eV
error of W(0/-), 1.5 nm: -341.35 meV
error of W(+/-), 1.5 nm: 3.49 meV
error of X minus W(0/-), 1.5 nm: 694.87 meV
error of X(1.5 nm) minus M(2.1 nm): 103.36 meV
basis+cutoff shift: levels 0.019 meV, X-M error 0.0009 meV
layered cell 1.5 x 1.5 x 3.0 nm, half oxide, half silicon
layered test charge: Gaussian sigma 0.0794 nm
(+/0) level error by position (meV):
  oxide, 0.40 nm from Si: 157.6
  oxide centre: 180.9
  silicon centre: 72.0
layered mesh shift (240 to 360 points): 0.15 meV
uniform-host solver minus Ewald: 0.12 meV
image law, solved/formula: 1.0005
mean well potential, 1.5 nm: X 0.356 eV, M 0.095 eV
misalignment if means are set to zero: 0.262 eV
electronic-only versus full screening, 1.5 nm: 0.270 eV
spin-degeneracy term kT ln2 at 300 K: 17.9 meV
```
